# Decay of a quasi-bound level: transmission divided by a delayed round trip

An electron held in a thin silicon film beneath a gate dielectric is not held for ever. On one side a thick buried oxide reflects it; on the other a few nanometres of insulator separate it from a metal full of empty states. It is tempting to picture the electron bouncing to and fro, striking the barrier once per round trip and escaping each time with probability $T$, the transmission. The decay rate would then be $T$ divided by the round-trip time. But the wave function enters the barrier before it turns back, so it is not obvious what the round-trip time is, or why a stationary level should obey a picture of repeated impacts.

Take one dimension, normal to the film. There is a hard wall at $x=0$, a well of zero potential and mass $m_w$ for $0<x<L$, a barrier of height $V_0$ and mass $m_b$ for $L<x<L+d$, and beyond it the gate, with constant potential $V_g$ below the level and mass $m_g$. At each interface $\psi$ and $\psi'/m$ are continuous, which makes the probability current continuous. For an energy $0<E<V_0$ define

$$k=\frac{\sqrt{2m_wE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m_b(V_0-E)}}{\hbar},\qquad q=\frac{\sqrt{2m_g(E-V_g)}}{\hbar},$$

and the three quantities with the dimension of velocity

$$v=\frac{\hbar k}{m_w},\qquad u=\frac{\hbar\kappa}{m_b},\qquad g=\frac{\hbar q}{m_g}.$$

Here $v$ and $g$ are speeds in the well and the gate, while $u$ is just a convenient measure of the decay in the barrier.

A decaying level is a solution with nothing coming in from the gate. Its energy is complex, $E-i\hbar\Gamma/2$, so that the time factor $e^{-iEt/\hbar}$ makes the probability in the well fall as $e^{-\Gamma t}$. In the well, apart from a constant factor,

$$\psi=e^{ik(x-L)}+r\,e^{-ik(x-L)},$$

where $r(E)$ is the reflection amplitude of the barrier, fixed by the outgoing wave on its far side. The hard wall demands $\psi(0)=0$, that is $e^{-ikL}+r\,e^{ikL}=0$, or

$$r(E)\,e^{2ikL}=-1 .$$

The wave must reproduce itself after one round trip, the minus sign being the reflection at the hard wall. At real energy, current conservation gives $|r|^2=1-T$, so the left side has modulus below one and no real energy can satisfy the condition. Write $r=\sqrt{1-T}\,e^{i\phi}$ and $\theta(E)=2kL+\phi$. The logarithm of the condition is

$$\tfrac12\ln(1-T)+i\theta=i(2n-1)\pi,\qquad n=1,2,\dots$$

Let $E_n$ be the real energy at which $\theta(E_n)=(2n-1)\pi$, and let the complex solution be $E_n+\delta$. For small $T$ the logarithm is $-T$, and to first order in $\delta$

$$-\tfrac12T+i\,\frac{d\theta}{dE}\,\delta=0\quad\Rightarrow\quad \delta=-\frac{i}{2}\,\frac{T}{d\theta/dE}.$$

The omitted terms, $\delta\,dT/dE$ and $\delta^2\,d^2\theta/dE^2$, are of second order in $T$, provided that $T$ and $\theta$ vary smoothly over the width of the level. A barrier with a resonance of its own near $E_n$ can break this proviso, if the resonance is so sharp that $T$ or $d\theta/dE$ changes appreciably over the width of the level. Setting $\delta=-i\hbar\Gamma/2$ gives

$$\Gamma=\frac{T}{\tau},\qquad \tau=\hbar\frac{d\theta}{dE}=\frac{2L}{v}+\hbar\frac{d\phi}{dE},$$

because $\hbar\,dk/dE=1/v$. The first term is the time to cross the well twice. The second is the delay on reflection. To see this, superpose waves of nearby energies into a packet. The incident peak is at $x=L$ when the phase $-Et/\hbar$ is stationary in $E$, at $t=0$; the reflected peak is there when $\phi-Et/\hbar$ is stationary, at $t=\hbar\,d\phi/dE$. So the picture of repeated impacts is right for a weakly transmitting barrier, if the round trip includes this delay. Nothing so far has assumed a rectangular barrier.

For the thick rectangular barrier both $\phi$ and $T$ can be found explicitly. Let $y=x-L$. In the barrier

$$\psi=B\left[e^{-\kappa y}+\rho\,e^{-2\kappa d}e^{\kappa y}\right],$$

and in the gate $\psi=Ce^{iq(y-d)}$. Continuity of $\psi$ and of $\hbar\psi'/m$ at $y=d$ requires

$$C=Be^{-\kappa d}(1+\rho),\qquad igC=uBe^{-\kappa d}(\rho-1).$$

Dividing the second by the first gives $u(\rho-1)=ig(1+\rho)$, hence

$$\rho=\frac{u+ig}{u-ig},\qquad 1+\rho=\frac{2u}{u-ig}.$$

Since $|\rho|=1$, the growing part is smaller than the decaying part by $e^{-2\kappa d}$ at the inner face. With $e^{-2\kappa d}\ll1$ it may be dropped there, and matching at $y=0$ reads

$$1+r=B,\qquad iv(1-r)=-uB .$$

Eliminating $B$ gives $iv+u=r(iv-u)$. Multiplying numerator and denominator by $-i$,

$$r=\frac{u+iv}{iv-u}=\frac{v-iu}{v+iu},\qquad \phi=-2\arctan\frac uv,\qquad B=\frac{2v}{v+iu}.$$

At this order $|r|=1$; the small deficit is $T$, which follows from the current that emerges. The incident wave has unit amplitude, so

$$T=\frac{g|C|^2}{v}=\frac gv\,\frac{4v^2}{v^2+u^2}\,\frac{4u^2}{g^2+u^2}\,e^{-2\kappa d}
=\frac{16\,v\,g\,u^2\,e^{-2\kappa d}}{(v^2+u^2)(g^2+u^2)} .$$

The level condition $2kL-2\arctan(u/v)=(2n-1)\pi$ becomes, with $\arctan(u/v)=\pi/2-\arctan(v/u)$,

$$kL+\arctan\frac vu=n\pi .$$

The delay needs the energy derivative of $u/v$. From $\hbar^2\kappa^2/2m_b=V_0-E$ one finds $d\kappa/dE=-m_b/(\hbar^2\kappa)$, so $du/dE=-1/(\hbar\kappa)$. Similarly $dv/dE=1/(\hbar k)$. Therefore

$$\frac{d}{dE}\frac uv=\frac{1}{v^2}\left(v\frac{du}{dE}-u\frac{dv}{dE}\right)=-\frac{1}{\hbar v^2}\left(\frac v\kappa+\frac uk\right),$$

$$\hbar\frac{d\phi}{dE}=-\frac{2\hbar}{1+u^2/v^2}\,\frac{d}{dE}\frac uv=\frac{2}{v^2+u^2}\left(\frac v\kappa+\frac uk\right)\equiv\frac{2\ell}{v}.$$

The last step defines a length $\ell$. With $\beta=m_w/m_b$ we have $u/v=\beta\kappa/k$, and

$$\ell=\frac{v}{v^2+u^2}\left(\frac v\kappa+\frac uk\right)=\frac1\kappa\,\frac{k^2+\beta\kappa^2}{k^2+\beta^2\kappa^2},\qquad
\Gamma=\frac{T}{\tau},\quad \tau=\frac{2(L+\ell)}{v}.$$

For equal masses $\beta=1$, the fraction is one and $\ell=1/\kappa$. The round trip is then lengthened as though the well were wider by the penetration depth of the wave function. When the masses differ, that simple statement must be corrected by the fraction.

The same length appears if one counts probability instead of phase. To leading order the level is a bound state, $A\sin kx$ in the well and $A\sin(kL)\,e^{-\kappa y}$ in the barrier. Its norm is

$$N=A^2\left[\frac L2-\frac{\sin kL\cos kL}{2k}+\frac{\sin^2kL}{2\kappa}\right].$$

The level condition gives $\tan kL=-v/u$, so $\cos kL=-(u/v)\sin kL$ and $\sin^2kL=v^2/(v^2+u^2)$. Substituting,

$$N=\frac{A^2}{2}\left[L+\frac{v^2}{v^2+u^2}\left(\frac{u}{vk}+\frac1\kappa\right)\right]=\frac{A^2}{2}(L+\ell).$$

The standing wave $A\sin kx$ is two travelling waves of amplitude $A/2$. The incident current is $vA^2/4$, the escaping current is $TvA^2/4$, and their ratio to the norm is

$$\Gamma=\frac{TvA^2/4}{A^2(L+\ell)/2}=\frac{Tv}{2(L+\ell)} ,$$

as before. This also shows what $\ell$ is not. Part of it comes from the tail in the barrier and part from the term in $\sin kL\cos kL$, which belongs to the well. It is a measure of delay and of stored probability, not a distance that a particle travels under the barrier at speed $v$.

Two limits are useful. If the barrier is made infinitely high, $\kappa\to\infty$ and $\ell\to0$, and the bare time $2L/v$ returns. If the level is deep, in the sense that $u\gg v$ and $\beta\kappa^2\gg k^2$, then $\ell\approx1/(\beta\kappa)$. In the same limit $\arctan(v/u)\approx k/(\beta\kappa)$, so the level condition becomes $k(L+\ell)\approx n\pi$: one effective width sets both the level and the round trip. The rate is then

$$\Gamma\approx\frac{8v^2g\,e^{-2\kappa d}}{(g^2+u^2)(L+\ell)},$$

with one factor $v$ from the transmission and one from the frequency of impacts. At the opposite end, near the barrier top, $\kappa\to0$ and $\ell$ grows as $1/\kappa$, but there $e^{-2\kappa d}$ is no longer small and the thick-barrier formulas cease to apply.

The growing wave dropped at the inner face shifts the level by a relative amount at most of order $e^{-2\kappa d}$. Since $d\kappa/dE=-\kappa/[2(V_0-E)]$, the exponent of $T$ multiplies this relative shift by $\kappa d\,E/(V_0-E)$. For $E<\tfrac23V_0$ that factor is below $2\kappa d$, so the relative error of $\Gamma$ is then at most of order $(1+2\kappa d)e^{-2\kappa d}$, provided the level does not lie close to the band bottom of the gate. There $T\propto g\propto\sqrt{E-V_g}$, and the same shift is magnified by $E/[2(E-V_g)]$; for the silicon film below, with $E-V_g=10^{-4}E$, the error is some 30 times this estimate. For a deep level the factor is much smaller.

A direct test is to watch probability leave. In Hartree atomic units, let all masses be 1, $L=3$, $d=1.5$, $V_0=2$, with zero potential outside. The level lies at 0.3987 and $1/\kappa=0.5588$. The starting state is the bound state just described, cut off at the outer face of the barrier. Solving the time-dependent problem on a grid, the probability left in $x<L+d$ falls between times 100 and 300 at a mean logarithmic rate of $1.494\times10^{-3}$ for a grid spacing of 0.05; halving the spacing lowers this to $1.493\times10^{-3}$, which is also the value from the exact complex energy. The formula gives $1.493\times10^{-3}$. The bare time $2L/v$ would give $1.771\times10^{-3}$, which is 19 % too large and close to the ratio $(3+0.5588)/3=1.186$.

For the silicon film, take $L=3$ nm and $d=2.5$ nm of HfO$_2$, with a barrier of 1.5 eV. The masses, in units of the free-electron mass, are 0.92 in silicon normal to the film, 0.2 in HfO$_2$ and 1 in the gate, whose band bottom lies 5 eV below that of the film. The lowest level is at $E=43.1$ meV, with $k=1.0205$ nm$^{-1}$, $\kappa=2.765$ nm$^{-1}$ and $v=1.284\times10^5$ m/s. The barrier is thick, since $2\kappa d=13.83$ and $e^{-2\kappa d}=9.88\times10^{-7}$. With $\beta=0.92/0.2=4.6$,

$$\ell=0.3616\ \text{nm}\times\frac{1.041+35.18}{1.041+161.8}=0.0804\ \text{nm}.$$

The mass jump has cut the added length to less than a quarter of the penetration depth. This rests on the continuity of $\psi'/m$, which is an assumption of the envelope model and only a rough rule for a silicon valley meeting HfO$_2$. The level is deep, and $1/(\beta\kappa)=0.079$ nm is already a good estimate. The round trip takes

$$\tau=\frac{2(3+0.0804)\ \text{nm}}{1.284\times10^5\ \text{m/s}}=48.0\ \text{fs},$$

of which 1.25 fs is delay. The other velocities are $u=v\beta\kappa/k=1.60\times10^6$ m/s and $g=1.33\times10^6$ m/s. They make the factor in front of the exponential in $T$ equal to 0.627, so

$$T=0.627\times9.88\times10^{-7}=6.20\times10^{-7},\qquad \Gamma=\frac{6.20\times10^{-7}}{48.0\ \text{fs}}=1.29\times10^{7}\ \text{s}^{-1}.$$

The lifetime is 77 ns, or some 1.6 million round trips. Using $1/\kappa$ for $\ell$ would have given $1.18\times10^7$ s$^{-1}$, which is 8 % too low.

Solving the complete matching problem for its complex energy gives the same rate, with a relative difference of $3\times10^{-7}$. If $d$ alone is reduced to 1 nm, the difference rises to $1.3\times10^{-3}$. The ratio of the two differences, about 4000, is that of the factors $e^{-2\kappa d}$. The general law was also tested on a layered barrier, with 0.5 nm of SiO$_2$ (3.1 eV, mass 0.5) placed between the film and the HfO$_2$. There $T/\tau$, with the delay taken from the exact reflection phase, agrees with the complex energy to a relative $6\times10^{-10}$.

If $n_s=10^{12}$ electrons per cm$^2$ occupy the level and are replenished as they leave, the leakage current density is

$$J=e\,n_s\Gamma=1.60\times10^{-19}\ \text{C}\times10^{12}\ \text{cm}^{-2}\times1.29\times10^7\ \text{s}^{-1}=2.1\ \text{A/cm}^2 .$$

This neglects electrons returning from the gate. At 300 K the Fermi level of the film itself lies about $1.3\,k_BT$ below the level, and that of the gate must lie several $k_BT$ lower still for the return current to be negligible.

Beside a real transistor, the barrier height and HfO$_2$ mass are rough typical values, and a 3 nm film is thinner than the several nanometres usual in fully depleted devices. The assumption that matters most is the single dielectric layer, because real stacks generally have a thin interfacial oxide. Adding the 0.5 nm of SiO$_2$ above, with the HfO$_2$ thickness held fixed, multiplies the rate by 0.0019 and brings $J$ down to about 4 mA/cm$^2$. Two other corrections, each made alone on the single-layer model, act the other way. If 0.2 is the band-edge mass of HfO$_2$ and its dispersion is of two-band form with a gap of roughly 5.8 eV, the mass at the level falls to 0.15 and the rate rises 5.4 times (7.4 times if the band-edge mass is kept in the matching condition). A classical image force at the gate, with an optical dielectric constant of about 4, raises it about 3.3 times once the potential is finely divided, if the divergent image potential is cut off at the band bottom of the gate; the 50 slices used in the numerical output give 3.1. The factor depends on that cut: it is 2.5 with the cut at the band bottom of the film and 3.9 with it 20 eV below. Leakage through traps or with the help of phonons is left out altogether. The absolute current is therefore uncertain by far more than the 8 % at stake in the choice of $\ell$.

The hard wall is itself an idealization. With a thick buried oxide of height 3.1 eV and mass 0.5 in its place, the level drops to 40.8 meV and the rate to 0.91 of its former value. The deep-level formula accounts for this. The factor $v^2$ scales as $E$ and gives 0.947; the effective width scales as $E^{-1/2}$ and gives 0.973; the slightly larger $\kappa$ gives 0.989; their product is 0.911. The field of the electrons themselves is 0.155 MV/cm at the silicon surface and 0.09 MV/cm in the HfO$_2$, far below a breakdown field of a few MV/cm. Even so, including both fields, with the charge spread evenly over the film, raises the rate by 34 %; charge distributed as $\sin^2(\pi x/L)$ would make it 37 %. At the ten times larger densities of strong inversion the potential drop across the film would far exceed the level energy, and a square well would be a poor model.

Temperature can have a larger effect than the small occupation of higher levels suggests. At 300 K, $k_BT=25.9$ meV. The second subband, at 172 meV, adds 6 % to the current. The four silicon valleys whose mass normal to the film is 0.19 have their lowest level at 173 meV, and if their electrons meet the same one-dimensional barrier they add 101 %, doubling the current. They hold only about 3 % as many electrons as the lowest subband, but the deep-level formula shows why each escapes so readily. The factor $v^2=2E/m_w$ is larger by $(173.0/43.1)(0.92/0.19)=19$, and the lower remaining barrier contributes a further 1.9. The product, about 36, is somewhat above the ratio of about 31 from the full formula, mainly because it leaves out the larger effective width $L+\ell$ of these valleys and because $u\gg v$ holds less well for them. The 101 % neglects motion in the plane of the film. Along the in-plane direction of mass 0.92, thermal motion raises the effective barrier by $\tfrac12k_BT(0.92/0.2-1)\approx47$ meV on average, which would reduce this share somewhat. For the lowest subband, whose in-plane mass of 0.19 nearly matches that of HfO$_2$, the same effect changes the rate by less than 1 %. A more serious limit is that the minima of the four valleys lie at a large wave vector in the plane of the film, about 10 nm$^{-1}$. The estimate supposes that disorder at the interface or in the dielectric frees the electron from conserving it. If it were conserved, and the band minimum of the dielectric lay at zero in-plane wave vector, the wave would decay much faster in the barrier and these valleys would add almost nothing. The doubling is therefore a possibility within this simple model, not a prediction for a real film. The remaining values are in the numerical output.

## Calculated quantities

```
EXAMPLE: Si film / HfO2 / metal gate, rough parameters
film L = 3.0 nm, HfO2 d = 2.5 nm, barrier V0 = 1.5 eV
masses (m_e): Si 0.92, HfO2 0.2, gate 1.0
gate band bottom = -5.0 eV, density = 1.0e+12 cm^-2
level E = 43.129 meV
k = 1.0205 1/nm, kappa = 2.7654 1/nm
2 kappa d = 13.827, exp(-2 kappa d) = 9.884e-07
speed in well v = 1.2842e+05 m/s
penetration depth 1/kappa = 0.3616 nm
added length ell: formula = 0.08042 nm
  from norm = 0.08042 nm, from phase = 0.08042 nm
round trip: bare 46.72 fs + delay 1.25 fs = 47.98 fs
transmission T: formula 6.19767e-07, exact 6.19767e-07
decay rate: formula 1.29183e+07 1/s, pole 1.29183e+07 1/s
rate if 1/kappa were used for ell = 1.18378e+07 1/s
lifetime = 77.41 ns, width = 8.503e-09 eV
leakage current density = 2.070 A/cm^2
FORMULA/POLE - 1 against barrier thickness
  unequal masses, d = 1.0 nm: -1.29e-03
  unequal masses, d = 1.5 nm: -8.18e-05
  unequal masses, d = 2.5 nm: -3.21e-07
  equal masses, d = 1.0 nm: -3.47e-05
  equal masses, d = 1.5 nm: -4.38e-07
  equal masses, d = 2.5 nm: -6.93e-11
TIME-DEPENDENT TEST (Hartree atomic units, all masses 1)
L = 3.0, d = 1.5, V0 = 2.0, E = 0.3987, 1/kappa = 0.5588
rate: simulated 1.4940e-03, formula 1.4927e-03
rate with bare time 2L/v = 1.7708e-03
NEGLECTED EFFECTS (rate relative to the model)
0.5 nm SiO2 (3.1 eV, mass 0.5) added: x 1.917e-03
  its T/tau over its pole width - 1 = -6.0e-10
two-band HfO2, gap 5.8 eV, mass 0.1498: x 5.44
image force at gate, optical constant 4.0: x 3.11
buried oxide 3.1 eV, not hard: x 0.910, E = 40.83 meV
fields: Si surface 0.155 MV/cm, HfO2 0.0905 MV/cm
  potential drops: Si 23.2 meV, HfO2 22.6 meV
  both fields included: x 1.343
temperature 300 K, kT = 25.85 meV
density / (states x kT) = 0.244
second subband at 172.2 meV adds 5.92 % current
side valleys at 173.0 meV add 101.38 % current
in-plane motion shifts barrier -1.29 meV: x 1.0066
```
